# Non-analytic exciton dispersion from long-range exchange in three, two and one dimensions: verification in Python

```python
# Long-range (G=0) electron-hole exchange of singlet excitons, Hartree atomic units.
# mu = singlet transition dipole per cell, q_ij = second moments of the transition density,
# Q = exciton momentum, a / a^2 / a^3 = cell length / area / volume.
# Non-analytic terms under test:
#  3D: jump, root of 1 + (4pi/a^3) sum_l |Qhat.mu_l|^2/(E_l - w) = 0 (Tamm-Dancoff)
#  2D: (2pi/a^2) Q (|Qhat.mu|^2 - |mu_normal|^2)
#  1D: -(2/a) Q^2 ln(Qa) (|mu_par|^2 - |mu_perp|^2/2)
#  dark singlets: Q^2 f(Qhat), Q^3, Q^4 ln Q; triplets: nothing.
# Roads: real-space lattice sums, a two-band chain BSE, and butadiene CIS/6-31G densities.
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.special import erfc, k0, i0, iv
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf, ao2mo, tdscf
from pyscf.gto.ft_ao import ft_aopair
scf.hf.MUTE_CHKFILE = True
pi = np.pi
EV = sc.physical_constants['Hartree energy in eV'][0]
ANG = sc.physical_constants['Bohr radius'][0]*1e10

def fit(y, cols):
    m = np.array(cols).T; s = np.linalg.norm(m, axis=0)
    return np.linalg.lstsq(m/s, y, rcond=None)[0]/s
def gl(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo+(x+1)*(hi-lo)/2, w*(hi-lo)/2
def window(r, rc, sg):   # smooth cut-off, error ~ exp(-Q^2 sg^2/4)
    return 0.5*erfc((r-rc)/sg)

# ---- reduced kernels and their splitting
Q, z = 0.7, 1.3
assert abs(4*quad(lambda k: 1/(Q*Q+k*k), 0, np.inf, weight='cos', wvar=z)[0]-2*pi/Q*np.exp(-Q*z)) < 1e-6
assert abs(2*quad(lambda x: 1/np.hypot(x, z), 0, np.inf, weight='cos', wvar=Q)[0]-2*k0(Q*z)) < 1e-6
x = Q*z
ser = sum(sum(1/j for j in range(1, k+1))*(x*x/4)**k/factorial(k)**2 for k in range(1, 15))
assert abs(k0(x)+(np.log(x/2)+np.euler_gamma)*i0(x)-ser) < 1e-12
assert abs(i0(np.sqrt(0.9**2+1.4**2-2*0.9*1.4*np.cos(0.8)))
           - sum((-1)**abs(m)*iv(m, 0.9)*iv(m, 1.4)*np.cos(0.8*m) for m in range(-20, 21))) < 1e-12

# ---- real-space sums, a = 1: unit dipole (+-1/l at +-l/2), linear quadrupole q_uu = 2
l = 0.3
DIP = {0: 2/l**2, 1: -1/l**2, -1: -1/l**2}
QUA = {0: 6/l**4, 1: -4/l**4, -1: -4/l**4, 2: 1/l**4, -2: 1/l**4}
def inv(X, Y, Z):
    r = np.sqrt(X*X+Y*Y+Z*Z)
    return 1/np.where(r == 0, 1.0, r)
def coupling(c, u, X, Y, Z):
    return sum(v*inv(X+k*l*u[0], Y+k*l*u[1], Z+k*l*u[2]) for k, v in c.items())
print("Point-charge lattices, a=1, unit dipole (dimensionless): sum | formula")
n = np.arange(1., 20001.); w1 = window(n, 1e4, 2e3)
Qs = np.geomspace(0.02, 0.3, 12); L = np.log(Qs); cs = np.cos(np.outer(Qs, n))
b1 = [Qs**0, Qs**2*L, Qs**2, Qs**4*L, Qs**4, Qs**6*L, Qs**6]
magic = np.arccos(1/np.sqrt(3))
for th in (0, magic, pi/2):
    c = fit(2*cs@(w1*coupling(DIP, (np.cos(th), np.sin(th), 0), n, 0., 0.)), b1)[1]
    p = -2*(np.cos(th)**2-np.sin(th)**2/2); assert abs(c-p) < 1e-3
    print(f"1D dipole {np.degrees(th):.2f} deg, Q^2lnQ: {c:.4f} | {p:.4f}")
def dark1d(q):   # q in the frame (axis, perp1, perp2); coefficient times a, and its scale
    t = [(q[0, 0]/2-(q[1, 1]+q[2, 2])/4)**2, -(q[0, 1]**2+q[0, 2]**2)/2,
         ((q[1, 1]-q[2, 2])**2+4*q[1, 2]**2)/32]
    return -2*sum(t), 2*sum(abs(v) for v in t)
for th in (0, pi/4, pi/2):
    u = np.array([np.cos(th), np.sin(th), 0])
    c = fit(2*cs@(w1*coupling(QUA, u, n, 0., 0.)), b1); p = dark1d(2*np.outer(u, u))[0]
    assert abs(c[1]) < 1e-4 and abs(c[3]-p) < 5e-3
    print(f"1D quadrupole {np.degrees(th):.0f} deg, Q^4lnQ: {c[3]:.4f} | {p:.4f}")
g = np.arange(-540., 541.); X, Y = g[:, None], g[None, :]
R = np.hypot(X, Y); w2 = window(R, 270., 60.)*(R > 0)
Qs = np.linspace(0.1, 0.6, 12); b2 = [Qs**k for k in range(7)]; cs = np.cos(np.outer(Qs, g))
s = np.sqrt(0.5)
for name, u in (('x', (1, 0, 0)), ('y', (0, 1, 0)), ('z', (0, 0, 1)), ('xy', (s, s, 0)), ('xz', (s, 0, s))):
    c = fit(cs@(w2*coupling(DIP, u, X, Y, 0.)).sum(1), b2)[1]
    p = 2*pi*(u[0]**2-u[2]**2); assert abs(c-p) < 1e-2
    print(f"2D dipole {name}, Q along x, slope: {c:.4f} | {p:.4f}")
c = fit(cs@(w2*coupling(QUA, (1, 0, 0), X, Y, 0.)).sum(1), b2)
assert abs(c[1]) < 5e-3 and abs(c[3]-pi/2*2.0**2) < 3e-2
print(f"2D quadrupole x: slope {c[1]:.4f}, Q^3: {c[3]:.4f} | {pi/2*2.0**2:.4f}")
g = np.arange(-100., 101.); X, Y = g[:, None], g[None, :]
Fd = np.zeros((g.size, g.size)); Fq = Fd.copy()
for Z in range(101):
    R = np.sqrt(X*X+Y*Y+Z*Z); w3 = window(R, 50., 12.)*(R > 0)*(2 if Z else 1)
    iv_ = {k: inv(X+k*l, Y, float(Z)) for k in QUA}
    Fd += w3*sum(v*iv_[k] for k, v in DIP.items()); Fq += w3*sum(v*iv_[k] for k, v in QUA.items())
Qs = np.linspace(0.45, 1.3, 10); b3 = [Qs**k for k in (0, 2, 4, 6, 8)]
def s3(F, th):
    return fit(np.array([(np.exp(1j*q*np.cos(th)*g)@F@np.exp(1j*q*np.sin(th)*g)).real for q in Qs]), b3)
for th in (0, pi/6, pi/4):
    c = s3(Fd, th)[0]-s3(Fd, pi/2)[0]; p = 4*pi*np.cos(th)**2; assert abs(c-p) < 2.5e-2
    print(f"3D dipole jump, Q at {np.degrees(th):.0f} deg: {c:.4f} | {p:.4f}")
q0, q45, q90 = s3(Fq, 0), s3(Fq, pi/4), s3(Fq, pi/2)
c = q45[1]-(q0[1]+q90[1])/2; p = pi*4*(np.cos(pi/4)**4-0.5)   # analytic Q^2 form cancels
assert abs(q0[0]-q90[0]) < 5e-3 and abs(c-p) < 3e-2
print(f"3D quadrupole: jump {q0[0]-q90[0]:.4f}, non-quadratic Q^2 part {c:.4f} | {p:.4f}")

# ---- Rice-Mele chain BSE, a = 1, sites at 0 and 1/2, V = 1/sqrt(r^2+b^2), W = V/2
dl, t1, t2, bs, N = 1.0, -1.0, -0.5, 0.5, 60
tau = np.array([0., 0.5]); ks = 2*pi*np.arange(N)/N
def ham(k):
    h = np.zeros((k.size, 2, 2), complex); h[:, 0, 0] = dl; h[:, 1, 1] = -dl
    h[:, 0, 1] = t1+t2*np.exp(-1j*k); h[:, 1, 0] = h[:, 0, 1].conj(); return h
Dr = np.arange(-N//2, N//2); ph = np.exp(-1j*(ks[:, None, None]-ks[None, :, None])*Dr)
W = [[ph@(0.5/np.hypot(Dr+tau[i]-tau[j], bs)) for j in (0, 1)] for i in (0, 1)]
Dl = np.arange(-20000., 20001.)
Vl = [[window(abs(Dl+tau[i]-tau[j]), 1e4, 2e3)/np.hypot(Dl+tau[i]-tau[j], bs) for j in (0, 1)] for i in (0, 1)]
e0, u0 = np.linalg.eigh(ham(ks)); uv = u0[:, :, 0]
def bse(Q, spin):
    e, u = np.linalg.eigh(ham(ks+Q)); uc = u[:, :, 1]; rho = uv.conj()*uc
    H = np.diag(e[:, 1]-e0[:, 0]).astype(complex); eq = np.exp(-1j*Q*Dl)
    for i in (0, 1):
        for j in (0, 1):
            H -= np.outer(uc[:, i].conj()*uv[:, j], uc[:, i]*uv[:, j].conj())*W[i][j]/N
            H += spin*np.outer(rho[:, i].conj(), rho[:, j])*(Vl[i][j]@eq)/N
    return np.linalg.eigh(H)
vel = np.zeros((N, 2, 2), complex)
vel[:, 0, 1] = -1j*t2*np.exp(-1j*ks)+0.5j*ham(ks)[:, 0, 1]; vel[:, 1, 0] = vel[:, 0, 1].conj()
rvc = np.einsum('ki,kij,kj->k', uv.conj(), vel, u0[:, :, 1])/(e0[:, 1]-e0[:, 0])
es, As = bse(0., 2); d2 = abs(As[:, 0]@rvc)**2/N; assert d2 > 0.01
Qs = np.geomspace(0.005, 0.05, 10); L = np.log(Qs)
bc = [Qs**0, Qs**2*L, Qs**2, Qs**4*L*L, Qs**4*L, Qs**4]
cS = fit(np.array([bse(q, 2)[0][0] for q in Qs]), bc)[1]
cT = fit(np.array([bse(q, 0)[0][0] for q in Qs]), bc)[1]
assert abs(cS+4*d2) < 2e-3*4*d2 and abs(cT) < 2e-3*4*d2
print(f"Chain (a.u.): Delta={dl}, t1={t1}, t2={t2}, b={bs}, Nk={N}, W=V/2")
print(f"Chain singlet E(0)={es[0]:.5f} Ha, |d|^2={d2:.5f} bohr^2")
print(f"Chain Q^2lnQ: singlet {cS:.5f} | {-4*d2:.5f}, triplet {cT:.5f} Ha bohr^2")

# ---- trans-butadiene, CIS/6-31G
rd, rs, rh, accc, acch = 1.34, 1.46, 1.09, 124., 121.
dirn = lambda deg: np.array([np.cos(np.radians(deg)), np.sin(np.radians(deg)), 0.])
C2 = np.array([rs/2, 0, 0]); al = 180-accc; C1 = C2+rd*dirn(al)
half = [('C', C2), ('C', C1), ('H', C2+rh*dirn(al/2-90)),
        ('H', C1+rh*dirn(al+180+acch)), ('H', C1+rh*dirn(al+180-acch))]
mol = gto.M(atom=[(e, tuple(p)) for e, p in half]+[(e, tuple(-p)) for e, p in half], basis='6-31g', verbose=0)
eri = mol.intor('int2e', aosym='s8')
mf = scf.RHF(mol); mf.chkfile = None; mf._eri = eri; mf.conv_tol = 1e-11; mf.kernel(); assert mf.converged
no = mol.nelectron//2; co, cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]; nv = cv.shape[1]; npair = no*nv
ovov = ao2mo.incore.general(eri, (co, cv, co, cv), compact=False).reshape(no, nv, no, nv)
oovv = ao2mo.incore.general(eri, (co, co, cv, cv), compact=False).reshape(no, no, nv, nv)
A = (2*ovov-oovv.transpose(0, 2, 1, 3)).reshape(npair, npair)
A += np.diag((mf.mo_energy[None, no:]-mf.mo_energy[:no, None]).ravel())
B = (2*ovov-ovov.transpose(0, 3, 2, 1)).reshape(npair, npair)
E, V = np.linalg.eigh(A)
P = np.einsum('pi,qa->pqia', co, cv).reshape(-1, npair); T = np.sqrt(2)*P@V
rao = mol.intor('int1e_r').reshape(3, -1); mu = rao@T
qm = (mol.intor('int1e_rr').reshape(9, -1)@T).reshape(3, 3, -1)
ns = 60
ib = int(np.argmax((mu[:, :10]**2).sum(0))); m2 = (mu[:, ib]**2).sum()
idk = next(j for j in range(ns) if np.linalg.norm(mu[:, j]) < 1e-5 and abs(qm[:2, :2, j]).max() > 0.1)
td = tdscf.TDA(mf); td.nstates = 4; td.kernel(); j = np.argmin(abs(td.e-E[ib]))
assert abs(td.e[j]-E[ib]) < 1e-6 and abs((td.transition_dipole()[j]**2).sum()/m2-1) < 2e-3
ez = np.array([0., 0, 1]); em = mu[:, ib]/np.sqrt(m2); et = np.cross(ez, em)
fr = np.array([em, et, ez]); qd = fr@qm[:, :, idk]@fr.T
a = 16.0; Q0 = 0.02
print(f"Butadiene: C=C {rd}, C-C {rs}, C-H {rh} Angstrom; CCC {accc}, terminal CCH {acch} deg")
print(f"a={a} bohr, area={a*a} bohr^2, volume={a**3} bohr^3, pairs={npair}, mixed states 1D/2D={ns}")
print(f"Bright Bu: E={E[ib]:.5f} Ha = {E[ib]*EV:.3f} eV, |mu|={np.sqrt(m2):.4f} bohr, mu^2={m2:.4f} bohr^2")
print(f"Dark Ag: E={E[idk]:.5f} Ha = {E[idk]*EV:.3f} eV")
print(f"Dark q (frame mu,t,z): mm {qd[0,0]:.4f} tt {qd[1,1]:.4f} zz {qd[2,2]:.4f} mt {qd[0,1]:.4f} bohr^2")
print(f"omega/c of bright state = {E[ib]*sc.alpha:.5f} 1/bohr")
def kernel(G, w, nst):
    rho = ft_aopair(mol, np.ascontiguousarray(G)).reshape(len(G), -1)@T[:, :nst]
    return rho.conj().T@(w[:, None]*rho)
def follow(M, st):
    e, U = np.linalg.eigh(np.diag(E[:len(M)])+M)
    return [e[np.argmax(abs(U[j]))]-E[j] for j in st]
# 3D
q = 1e-3
for deg in (0, 45, 90):
    h = np.cos(np.radians(deg))*em+np.sin(np.radians(deg))*et; pr = (h@mu)**2
    M = kernel(q*h[None, :], np.array([4*pi/(a**3*q*q)]), npair); sb, sd = follow(M, (ib, idk))
    assert abs(sd) < 1e-6
    assert abs(M[idk, idk].real-pi/a**3*(h@qm[:, :, idk]@h)**2*q*q) < 1e-3*pi/a**3*(qd**2).sum()*q*q
    if deg == 90:
        assert abs(sb) < 1e-7; print(f"3D 90 deg: shift {sb:.1e} Ha; dark shift {sd:.1e} Ha at Q={q} 1/bohr"); continue
    top = min(E[j] for j in range(ib+1, npair) if pr[j] > 1e-8)
    root = brentq(lambda w: 1+4*pi/a**3*(pr/(E-w)).sum(), E[ib]+1e-9, top-1e-9, xtol=1e-14)
    assert abs(sb/(root-E[ib])-1) < 1e-4
    o = np.arange(npair) != ib; eb = 1+4*pi/a**3*(pr[o]/(E[o]-root)).sum(); bare = 4*pi*pr[ib]/a**3
    assert abs(sb-bare/eb) < 1e-4*bare and abs(sb-bare) > 1e-2*bare
    print(f"3D {deg} deg: bare {bare:.6f} Ha, eps_b {eb:.4f}, root {root-E[ib]:.6f} Ha")
    print(f"   diagonalised jump {sb:.6f} Ha = {sb*EV:.4f} eV")
# transverse momenta above qmax, and errors on the fixed outer nodes, are analytic in Q
qc, qmax = 0.15, 1.0; qo, wo = gl(10, qc, qmax)
def layer(Q, h, nrm):
    sc_ = Q if Q > 0 else 0.05; tm = np.arcsinh(qc/sc_); t, wt = gl(32, -tm, tm)
    k = np.r_[sc_*np.sinh(t), qo, -qo]; w = np.r_[wt*sc_*np.cosh(t), wo, wo]/(Q*Q+k*k)
    return kernel(Q*h+k[:, None]*nrm, 2*w/a**2, ns)
def chain(Q, h, e1):
    if Q > 0:
        u, wu = gl(16, np.log(Q*Q), np.log(Q*Q+qc*qc)); k, w = np.sqrt(np.exp(u)-Q*Q), wu/2
    else:
        k, w = gl(16, 0, qc); w = w/k
    k = np.r_[k, qo]; w = np.r_[w, wo*qo/(Q*Q+qo*qo)]
    f = (np.arange(6)+0.5)*pi/3   # six angles are exact below sixth order in q_perp
    dirs = np.cos(f)[:, None]*e1+np.sin(f)[:, None]*ez
    return kernel(Q*h+(k[:, None, None]*dirs).reshape(-1, 3), np.repeat(w, 6)*2/(6*a), ns)
Qs = np.geomspace(0.003, 0.03, 8); bp = [Qs**k for k in range(4)]; s2 = 2*pi*m2/a**2
for name, h, nr in (('flat, Q||mu', em, ez), ('flat, Q perp mu', et, ez), ('mu normal', et, em),
                    ('mu tilted 45', s*(em+et), s*(em-et))):
    M0 = layer(0., h, nr); Ms = [layer(q, h, nr)-M0 for q in Qs]
    sh = np.array([follow(M, (ib, idk)) for M in Ms])
    c, cd = fit(sh[:, 0]/Qs, bp)[0], fit(sh[:, 1]/Qs, bp)[0]
    p = 2*pi/a**2*((h@mu[:, ib])**2-(nr@mu[:, ib])**2)
    assert abs(c-p) < 2e-3*s2 and abs(cd) < 1e-3*s2
    print(f"2D {name}: slope {c:.5f} | {p:.5f}, dark {cd:.5f} Ha bohr")
    if nr is ez and h is em:
        c3 = fit(np.array([M[idk, idk].real for M in Ms])/Qs**2, bp)[1]; p3 = pi/(2*a*a)*(qd[2, 2]-qd[0, 0])**2
        assert abs(c3-p3) < 1e-2*p3+1e-6
        print(f"   dark diagonal Q^3: {c3:.6f} | {p3:.6f} Ha bohr^3")
print(f"2D longitudinal slope = {s2*EV*ANG:.4f} eV Angstrom; at Q={Q0} 1/bohr: {s2*Q0*EV*1e3:.2f} meV")
Qs = np.geomspace(0.002, 0.02, 8); L = np.log(Qs*a); bl = [L, L**0, Qs**2*L*L, Qs**2*L, Qs**2]; s1 = 2*m2/a
for name, h, e1 in (('axis||mu', em, et), ('axis perp mu', et, em)):
    M0 = chain(0., h, e1); Ms = [chain(q, h, e1)-M0 for q in Qs]
    sh = np.array([follow(M, (ib, idk)) for M in Ms])
    c, cd = fit(sh[:, 0]/Qs**2, bl)[0], fit(sh[:, 1]/Qs**2, bl)[0]
    par = (h@mu[:, ib])**2; p = -2/a*(par-(m2-par)/2)
    assert abs(c-p) < 3e-3*s1 and abs(cd) < 3e-3*s1
    print(f"1D {name}: Q^2ln(Qa) {c:.5f} | {p:.5f}, dark {cd:.5f} Ha bohr^2")
    print(f"   = {p*EV*ANG**2:.4f} eV Angstrom^2; term at Q={Q0} 1/bohr: {p*Q0**2*np.log(Q0*a)*EV*1e3:.2f} meV")
    if h is em:
        c4 = fit(np.array([M[idk, idk].real for M in Ms])/Qs**2, [L**0, Qs**2*L, Qs**2, Qs**4*L, Qs**4])[1]
        p4, sc4 = dark1d(qd); assert abs(c4-p4/a) < 5e-3*sc4/a
        print(f"   dark diagonal Q^4ln(Qa): {c4:.5f} | {p4/a:.5f} Ha bohr^4")
print(f"ln(Qa) at Q={Q0} 1/bohr: {np.log(Q0*a):.4f}; magic angle {np.degrees(magic):.2f} deg")
# beyond Tamm-Dancoff (TDHF): the head K adds equally to A and B
ev, U = np.linalg.eigh(A-B); assert ev[0] > 0
S = (U*np.sqrt(ev))@U.T; w2_, Zv = np.linalg.eigh(S@(A+B)@S); om = np.sqrt(w2_)
dp = rao@P; mur = np.sqrt(2)*dp@(S@Zv/np.sqrt(om))
jb = int(np.argmax((mur[:, :10]**2).sum(0))); h = mur[:, jb]/np.linalg.norm(mur[:, jb]); pr = (h@mur)**2
def full(gc):
    e, Z2 = np.linalg.eigh(S@(A+B+4*gc*np.outer(h@dp, h@dp))@S)
    return np.sqrt(e[np.argmax(abs(Zv[:, jb]@Z2))])-om[jb]
top = min(om[j] for j in range(jb+1, npair) if pr[j] > 1e-8)
root = brentq(lambda w: 1+4*pi/a**3*(2*om*pr/(om**2-w*w)).sum(), om[jb]+1e-9, top-1e-9, xtol=1e-14)
jump = full(4*pi/a**3); gs = 2*pi*1e-5/a**2
assert abs(jump/(root-om[jb])-1) < 1e-7 and abs(full(gs)/gs/pr[jb]-1) < 1e-4
print(f"TDHF bright: E={om[jb]:.5f} Ha, mu^2={pr[jb]:.4f} bohr^2")
print(f"TDHF 3D jump {jump:.6f} | {root-om[jb]:.6f} Ha = {jump*EV:.4f} eV")
print(f"TDHF 2D slope {full(gs)/1e-5:.5f} | {2*pi*pr[jb]/a**2:.5f} Ha bohr")
print("finished without a failed check")
```

Output:

```
Point-charge lattices, a=1, unit dipole (dimensionless): sum | formula
1D dipole 0.00 deg, Q^2lnQ: -2.0000 | -2.0000
1D dipole 54.74 deg, Q^2lnQ: 0.0000 | -0.0000
1D dipole 90.00 deg, Q^2lnQ: 1.0000 | 1.0000
1D quadrupole 0 deg, Q^4lnQ: -2.0000 | -2.0000
1D quadrupole 45 deg, Q^4lnQ: 0.8125 | 0.8125
1D quadrupole 90 deg, Q^4lnQ: -0.7500 | -0.7500
2D dipole x, Q along x, slope: 6.2832 | 6.2832
2D dipole y, Q along x, slope: 0.0000 | 0.0000
2D dipole z, Q along x, slope: -6.2832 | -6.2832
2D dipole xy, Q along x, slope: 3.1416 | 3.1416
2D dipole xz, Q along x, slope: -0.0000 | 0.0000
2D quadrupole x: slope -0.0000, Q^3: 6.2818 | 6.2832
3D dipole jump, Q at 0 deg: 12.5663 | 12.5664
3D dipole jump, Q at 30 deg: 9.4247 | 9.4248
3D dipole jump, Q at 45 deg: 6.2831 | 6.2832
3D quadrupole: jump -0.0000, non-quadratic Q^2 part -3.1416 | -3.1416
Chain (a.u.): Delta=1.0, t1=-1.0, t2=-0.5, b=0.5, Nk=60, W=V/2
Chain singlet E(0)=1.77232 Ha, |d|^2=0.03212 bohr^2
Chain Q^2lnQ: singlet -0.12847 | -0.12847, triplet -0.00000 Ha bohr^2
Butadiene: C=C 1.34, C-C 1.46, C-H 1.09 Angstrom; CCC 124.0, terminal CCH 121.0 deg
a=16.0 bohr, area=256.0 bohr^2, volume=4096.0 bohr^3, pairs=495, mixed states 1D/2D=60
Bright Bu: E=0.25232 Ha = 6.866 eV, |mu|=2.6965 bohr, mu^2=7.2711 bohr^2
Dark Ag: E=0.34326 Ha = 9.341 eV
Dark q (frame mu,t,z): mm -9.3795 tt 1.5738 zz -0.1180 mt 0.4893 bohr^2
omega/c of bright state = 0.00184 1/bohr
3D 0 deg: bare 0.022307 Ha, eps_b 1.1007, root 0.020266 Ha
   diagonalised jump 0.020266 Ha = 0.5515 eV
3D 45 deg: bare 0.011154 Ha, eps_b 1.1113, root 0.010037 Ha
   diagonalised jump 0.010037 Ha = 0.2731 eV
3D 90 deg: shift 5.6e-17 Ha; dark shift 1.6e-09 Ha at Q=0.001 1/bohr
2D flat, Q||mu: slope 0.17846 | 0.17846, dark 0.00000 Ha bohr
   dark diagonal Q^3: 0.526321 | 0.526307 Ha bohr^3
2D flat, Q perp mu: slope -0.00000 | -0.00000, dark -0.00000 Ha bohr
2D mu normal: slope -0.17846 | -0.17846, dark -0.00000 Ha bohr
2D mu tilted 45: slope -0.00000 | 0.00000, dark -0.00000 Ha bohr
2D longitudinal slope = 2.5697 eV Angstrom; at Q=0.02 1/bohr: 97.12 meV
1D axis||mu: Q^2ln(Qa) -0.90888 | -0.90888, dark -0.00000 Ha bohr^2
   = -6.9256 eV Angstrom^2; term at Q=0.02 1/bohr: 11.27 meV
   dark diagonal Q^4ln(Qa): -3.18870 | -3.18869 Ha bohr^4
1D axis perp mu: Q^2ln(Qa) 0.45444 | 0.45444, dark 0.00000 Ha bohr^2
   = 3.4628 eV Angstrom^2; term at Q=0.02 1/bohr: -5.64 meV
ln(Qa) at Q=0.02 1/bohr: -1.1394; magic angle 54.74 deg
TDHF bright: E=0.23709 Ha, mu^2=5.8092 bohr^2
TDHF 3D jump 0.015402 | 0.015402 Ha = 0.4191 eV
TDHF 2D slope 0.14258 | 0.14258 Ha bohr
finished without a failed check
```
